# The effective low-energy Hamiltonian of the Hubbard model at strong repulsion, part 2

The Hubbard model for $N\le L$ electrons on $L$ sites, with $U\gg|t_{ij}|$, is

$$H = T + UD,\qquad T = -\sum_{i\ne j}\sum_\sigma t_{ij}\,c^\dagger_{i\sigma}c_{j\sigma},\qquad D=\sum_i n_{i\uparrow}n_{i\downarrow}.$$

Here $t_{ji}=t_{ij}^*$, $n_{i\sigma}=c^\dagger_{i\sigma}c_{i\sigma}$, $n_i=n_{i\uparrow}+n_{i\downarrow}$, and $\bar\sigma$ is opposite to $\sigma$. $D$ counts doubly occupied sites (doublons), $P$ projects on $D=0$, $\mathbf S_i$ is the spin of site $i$ in units of $\hbar$, and $z$ is the number of neighbours per site.

The hopping splits as $T=T_0+T_1+T_{-1}$ with $[D,T_m]=mT_m$. The index $m$ adds under products and commutators; $T_{-1}P=0$ and $PT_1=0$. With $V=T_1+T_{-1}$, the unitary $e^S$, $S=S_1+S_2+\dots$, makes $H'=e^SHe^{-S}$ commute with $D$ order by order in $t/U$:

$$S_1=\frac{T_1-T_{-1}}{U},\qquad S_2=\frac{[T_1,T_0]+[T_{-1},T_0]}{U^2},$$

so $[S_1,UD]=-V$ and $\tfrac12[S_1,V]=[T_1,T_{-1}]/U$. The $D=0$ block to order $t^2/U$ is

$$H_{\rm eff}=PTP+H_2,\qquad H_2=-\frac{1}{U}\,PT_{-1}T_1P .$$

With $d^\dagger_j=c^\dagger_{j\uparrow}c^\dagger_{j\downarrow}$ and the singlet creator $b^\dagger_{ij}=(c^\dagger_{i\uparrow}c^\dagger_{j\downarrow}-c^\dagger_{i\downarrow}c^\dagger_{j\uparrow})/\sqrt2$,

$$T_1P=-\sqrt2\sum_{j}\sum_{k\neq j}t_{jk}\,d^\dagger_jb_{jk}P,$$

$$H_2=-\frac{2}{U}\sum_j\sum_{i\ne j}\sum_{k\neq j}t_{ij}t_{jk}\,P\,b^\dagger_{ij}b_{jk}\,P .$$

Terms with $i\ne k$ are the three-site terms. Those with $i=k$ give the exchange, through

$$b^\dagger_{ij}b_{ij}=\tfrac14n_in_j-\mathbf S_i\cdot\mathbf S_j,\qquad J_{ij}=\frac{4|t_{ij}|^2}{U}.$$

For uniform hopping $t$, $J_{ij}=J$. At half filling, $N=L$, $PTP$ and the three-site terms vanish, leaving a Heisenberg Hamiltonian plus a constant. The next order is

$$H_3=\frac{1}{U^2}\,P\left(T_{-1}T_0T_1-\tfrac12\{T_{-1}T_1,T_0\}\right)P .$$

Numerical tests use four sites, all pairs coupled by random real or complex hoppings of modulus 0.5 to 1. Quoted exponents give the scaling of errors as $U$ goes from 400 to 800. The spectral error compares levels with the exact ones. The matrix error compares $H_{\rm eff}$ with the des Cloizeaux Hamiltonian, built without expansion from the exact low eigenvalues and the orthonormalized $P$-space components of their eigenvectors.

Q: For a magnet at half filling I would expect the next correction at $t^4/U^3$. On a lattice with triangles three hops close a loop. Which is it?

A: It depends on the flux through the triangles, and real hoppings are the simplest case. Let $W$ be the unitary map $c_{i\uparrow}\to c^\dagger_{i\downarrow}$, $c_{i\downarrow}\to-c^\dagger_{i\uparrow}$, which preserves the anticommutators. It sends $n_{i\sigma}\to1-n_{i\bar\sigma}$, so $S^z_i\to S^z_i$ and $D\to D+L-N$. It sends $S^+_i=c^\dagger_{i\uparrow}c_{i\downarrow}\to-c_{i\downarrow}c^\dagger_{i\uparrow}=S^+_i$. For $i\ne j$ it sends $c^\dagger_{i\sigma}c_{j\sigma}\to c_{i\bar\sigma}c^\dagger_{j\bar\sigma}=-c^\dagger_{j\bar\sigma}c_{i\bar\sigma}$, the two signs for $\sigma=\downarrow$ cancelling, and after relabelling $T[t]\to T[-t^*]$, meaning $t_{ij}\to-t_{ji}=-t_{ij}^*$. At $N=L$ the map keeps the electron number and $D$, hence $P$ and the index $m$, so $WH_3[t]W^\dagger=H_3[-t^*]$. On the $P$ space, which consists of $L$ spins one-half, $W$ commutes with every $\mathbf S_i$. Products of these operators span all operators on that space, so $W$ acts there as a phase. Therefore $H_3[t]=H_3[-t^*]$. For real $t$ the right side is $H_3[-t]=-H_3[t]$, because $H_3$ is cubic, and $H_3=0$ with or without triangles. The four-site cluster has triangles, and at half filling with real hoppings both the matrix and the spectral error have exponent $-3.000$.

Phases that can be removed by a rephasing $c_{i\sigma}\to e^{i\theta_i}c_{i\sigma}$ change nothing: this map keeps $D$ and, with one electron on every site, acts on the $P$ space as an overall phase, so $H_3=0$ also when every loop encloses a flux of 0 or $\pi$. Only the triangles matter at this order: three hops that leave every site singly occupied must run once around a triangle, so each term of $H_3$ carries a product $t_{ij}t_{jk}t_{ki}$ or its conjugate, and $H_3[t]=H_3[-t^*]$ leaves only the imaginary part of that product. For the random complex hoppings of the test, whose triangles enclose other fluxes, the program asserts that $H_3$ is nonzero, and the matrix error has exponent $-2.000$. The spectral error in the same case still has exponent $-3.000$. The reason is time reversal, the antiunitary $\Theta$ with $c_{i\uparrow}\to c_{i\downarrow}$, $c_{i\downarrow}\to-c_{i\uparrow}$, under which $T[t]\to T[t^*]$, $D\to D$ and $\mathbf S_i\to-\mathbf S_i$. Then $\Theta H_3[t]\Theta^{-1}=H_3[t^*]=H_3[-t]=-H_3[t]$, where the middle step is the previous identity applied to $t^*$. The Heisenberg $H_2$ is even under $\Theta$. $T$ and $D$ commute with the total spin, so each $T_m$ and $H_3$ do too, and on one spin multiplet $H_3$ has a single real expectation value $\lambda$. If no other multiplet of $H_2$ has the same energy, $\Theta$ maps the multiplet onto itself, and oddness gives $\lambda=-\lambda=0$. $H_3$ then acts in second order, $(t^3/U^2)^2/(t^2/U)=t^4/U^3$. The program asserts that these expectation values vanish.

Since $\Theta$ preserves $\mathbf S_{\rm tot}^2$ and $H_3$ does not connect different total spins, a degeneracy between multiplets of different spin does no harm. The argument fails when multiplets of the same total spin are degenerate. On a triangle with equal $|t|$, $H_2=\tfrac J2\left(\mathbf S_{\rm tot}^2-\tfrac94\right)-\tfrac34J$, which puts the quartet at 0 and both doublets at $-3J/2$. With flux $\pi/2$ through the triangle the spectral exponent is $-2.003$. The matrix $H_3$, diagonalized numerically, spreads over $12\sqrt3\,t^3/U^2=20.785\,t^3/U^2$, and the exact doublet splitting at $U/t=400$ is $20.783\,t^3/U^2$.

Q: In the effective model $D=0$ identically. Real electrons at finite $U$ do sit in pairs some of the time. Has that been lost?

A: An eigenstate $|\phi\rangle$ of $H'$ corresponds to the eigenstate $e^{-S}|\phi\rangle$ of $H$, so an observable $O$ must be evaluated as $e^SOe^{-S}$. For $O=D$ the commutators are already known: $[S_1,D]=-V/U$, $\tfrac12[S_1,[S_1,D]]=-[S_1,V]/(2U)=-[T_1,T_{-1}]/U^2$, and $[S_2,D]$ has indices $\pm1$. Between projectors $D$, $V$ and $[S_2,D]$ drop out, and

$$Pe^SDe^{-S}P=\frac{PT_{-1}T_1P}{U^2}+O(t^3/U^3)=-\frac{H_2}{U}+O(t^3/U^3).$$

This agrees with the Hellmann-Feynman relation $\langle D\rangle=\partial E/\partial U$, since $H_2\propto1/U$ has $\partial H_2/\partial U=-H_2/U$. The tested exponent of the remainder is $-3.000$.

Q: Put numbers in. Start with the smallest system that has an exact answer.

A: Take the round model parameters $t=10$ and $U=200$, with all energies in millihartree ($\mathrm{m}E_h$), so $t/U=0.05$ and

$$J=\frac{4\times10^2}{200}=2\ \mathrm{m}E_h,$$

which is about 54.4 meV, or 632 K as a temperature. The next scales are $t^3/U^2=0.025$ and $t^4/U^3=0.00125$.

For two sites and two electrons, the formula for $T_1P$ gives $Tb^\dagger_{12}|0\rangle=-\sqrt2\,t\,(d^\dagger_1+d^\dagger_2)|0\rangle$, which is $-2t$ times the normalized state $(d^\dagger_1+d^\dagger_2)|0\rangle/\sqrt2$ of energy $U$. The two-state problem has $E(E-U)=4t^2$. With $x=16t^2/U^2$ and $\sqrt{1+x}=1+x/2-x^2/8+x^3/16-\dots$,

$$E=\frac{U-\sqrt{U^2+16t^2}}{2}=-\frac{4t^2}{U}+\frac{16t^4}{U^3}-\frac{128t^6}{U^5}+\dots$$

Diagonalization gives the singlet at $-1.98039$ and the triplet at 0, against $-2$ and 0 from $H_{\rm eff}$. The difference $0.01961$ is 1% of the exact energy and lies 2% below $16t^4/U^3=0.02000$, as the ratio of the next term, $8(t/U)^2=0.02$, requires. The double occupancy is $\partial E/\partial U=\tfrac12[1-(1+x)^{-1/2}]=x/4-3x^2/16+\dots=(4t^2/U^2)(1-12t^2/U^2+\dots)$. The leading value is $J/U=0.01000$, the exact one $0.00971$, and the 3% reduction is $12(t/U)^2$.

Q: The dimer has no third site. Show me a case where the three-site term decides an answer that I can check by hand.

A: Take an open chain 1–2–3 with two electrons and the same $t$ and $U$. The singlets without doublons are $|12\rangle,|13\rangle,|23\rangle$ with $|ij\rangle=b^\dagger_{ij}|0\rangle$, an orthonormal set. The hop $\sum_\sigma c^\dagger_{3\sigma}c_{2\sigma}$ replaces $c^\dagger_{2\sigma}$ by $c^\dagger_{3\sigma}$ in $b^\dagger_{12}$ without a sign, so $PTP$ connects $|12\rangle$ with $|13\rangle$, and likewise $|13\rangle$ with $|23\rangle$, by $-t$. $H_2$ gives $-J$ on $|12\rangle$ and $|23\rangle$, nothing on $|13\rangle$ since $t_{13}=0$, and the term $j=2$, $i=1$, $k=3$ gives $\langle12|H_2|23\rangle=-J/2$:

$$H_{\rm eff}=\begin{pmatrix}-J&-t&-J/2\\-t&0&-t\\-J/2&-t&-J\end{pmatrix}.$$

Reflection of the chain separates this. The odd state $|o\rangle=(|12\rangle-|23\rangle)/\sqrt2$ decouples from $|13\rangle$ and has energy $-J+J/2=-J/2=-1$. Without the three-site term it would have $-J=-2$. The exact problem is also small. From $T_1|12\rangle=-\sqrt2t(d^\dagger_1+d^\dagger_2)|0\rangle$ and $T_1|23\rangle=-\sqrt2t(d^\dagger_2+d^\dagger_3)|0\rangle$,

$$T|o\rangle=-t\,(d^\dagger_1-d^\dagger_3)|0\rangle=-\sqrt2\,t\;\frac{(d^\dagger_1-d^\dagger_3)|0\rangle}{\sqrt2}.$$

The two paths to the central doublon cancel. A hop from a doublon state can only break the pair, and $d^\dagger_1$ and $d^\dagger_3$ return to $|12\rangle$ and $|23\rangle$, so the odd sector closes on two states with $E(E-U)=2t^2$ and $E=(U-\sqrt{U^2+8t^2})/2\approx-2t^2/U=-J/2$. The exact value is $-0.9950$. The three-site term is the record of this interference, and without it the level is wrong by a factor of 2 however large $U$ is.

Q: And the ground state?

A: It lies in the even sector, spanned by $|a\rangle=(|12\rangle+|23\rangle)/\sqrt2$ and $|c\rangle=|13\rangle$, with $\langle a|H_{\rm eff}|a\rangle=-J-J/2=-3J/2$ and $\langle a|H_{\rm eff}|c\rangle=-2t/\sqrt2=-\sqrt2t$. The equation $E(E+3J/2)=2t^2$ has roots

$$E=-\tfrac34J\mp\sqrt{2t^2+\tfrac9{16}J^2}=-1.5\mp14.2215,$$

that is $-15.7215$ and $12.7215$. Without the three-site term $3J/2$ becomes $J$ and $E=-J/2\mp\sqrt{2t^2+J^2/4}=-1\mp14.1774$, that is $-15.1774$ and $13.1774$.

For the exact levels, $T_1|a\rangle=-t(d^\dagger_1+2d^\dagger_2+d^\dagger_3)|0\rangle=-\sqrt6\,t\,|\beta\rangle$ with $|\beta\rangle$ normalized, and $T_1|c\rangle=0$. The even doublon state orthogonal to $|\beta\rangle$ couples to nothing. The amplitudes obey $Ea=-\sqrt2tc-\sqrt6t\beta$, $Ec=-\sqrt2ta$ and $(E-U)\beta=-\sqrt6ta$. Eliminating $c$ and $\beta$,

$$E=\frac{2t^2}{E}-\frac{6t^2}{U-E}.$$

Replacing $U-E$ by $U$ returns the effective equation, since $6t^2/U=3J/2$. The exact low roots are $-15.6019$ and $12.6314$.

The triplets are free fermions. The one-electron levels of the chain solve $\varepsilon(\varepsilon^2-2t^2)=0$, and the lowest triplet fills $-\sqrt2t$ and 0, giving $-14.1421$ both exactly and in $H_{\rm eff}$. The singlet-triplet gap is then

| Description | Gap ($\mathrm{m}E_h$) | Error relative to exact gap |
|---|---|---|
| exact | 1.4597 | |
| $H_{\rm eff}$ | 1.5793 | 8% high |
| no three-site term | 1.0353 | 29% low |
| $H_{\rm eff}+H_3$ | 1.4739 | 1% high |

The exact gap is about 39.7 meV. For $J\ll t$ the square roots tend to $\sqrt2t$, and the gap tends to $3J/4=1.5$ with the three-site term and to $J/2=1$ without it.

Q: Your own numbers embarrass you. The crude $3J/4=1.5$ is closer to $1.4597$ than the full diagonalization, $1.5793$.

A: That is so, and it follows from the orders involved. Expanding the root, $\sqrt{2t^2+9J^2/16}\approx\sqrt2t+9J^2/(32\sqrt2\,t)$, and with $J=4t^2/U$ the extra piece is $\frac{9}{2\sqrt2}\,t^3/U^2=3.18\times0.025\approx0.08$, matching $1.5793-1.5$. It is a third-order contribution, and $H_3$ supplies another one of opposite sign. Here $T_0T_1P=0$, because a lone doublon has no hop that conserves $D$. $T_{-1}T_1$ equals $6t^2$ on $|a\rangle$ and zero on $|c\rangle$, so the anticommutator has only the element $\langle a|\{T_{-1}T_1,T_0\}|c\rangle=6t^2\times(-\sqrt2t)$, and $\langle a|H_3|c\rangle=+3\sqrt2\,t^3/U^2$. In the leading-order ground state $(|a\rangle+|c\rangle)/\sqrt2$ this raises the energy by $3\sqrt2\,t^3/U^2=4.24\times0.025\approx0.106$, in line with the step from $-15.7215$ to $-15.6160$. The exact equation shows the origin: the true denominator is $U-E\approx U+\sqrt2t$, because the virtual doublon also gives up the kinetic energy of the state. The two third-order pieces in the gap, $+3.18$ and $-4.24$ in units of $t^3/U^2$, largely cancel in this cluster. Diagonalizing $H_{\rm eff}$ exactly gives digits beyond order $t^2/U$ that are incomplete.

The matrix elements can be compared one by one with the exact des Cloizeaux Hamiltonian. It has $\langle12|H|12\rangle=-1.9828$ against $-J=-2$, $\langle12|H|23\rangle=-0.9877$ against $-J/2=-1$, and $\langle12|H|13\rangle=-9.9266$ against $-t+3t^3/U^2=-9.9250$, the last being $\langle a|H_{\rm eff}+H_3|c\rangle/\sqrt2$.

The double occupancy shows the same first-order sensitivity. In $H_{\rm eff}$, $c=-\sqrt2ta/E$ gives $|a|^2=E^2/(E^2+2t^2)=0.553$ for $E=-15.7215$, and $-\langle H_2\rangle/U=(3J/2)|a|^2/U=3\times0.553/200=0.00829$. The exact value is $0.00704$, so the estimate is 18% high relative to it. Exactly, $\langle D\rangle=|\beta|^2=6t^2|a|^2/(U-E)^2$, and the changed denominator alone accounts for a factor $(215.6/200)^2=1.16$. In this ground state the relative correction to the double occupancy is first order in $t/U$. In the half-filled dimer it was second order, and so it is in the odd singlet of this chain, where $E=(U-\sqrt{U^2+8t^2})/2$ gives $\partial E/\partial U=(2t^2/U^2)(1-6t^2/U^2+\dots)$.

Q: Clusters of two to four sites are kind to you. In a large lattice the norm of $T$ grows with $L$ and exceeds $U$. Does the expansion survive?

A: The terms keep their form. Each order of $H'$ is a nested commutator of the $T_m$, each $T_m$ is a sum of terms even in fermion operators that act on two sites, and even operators on disjoint sets of sites commute. Only connected clusters of hops contribute, so every order is a sum of local terms and grows as $L$. In $H_3$ the products $T_{-1}T_0T_1$ and $\tfrac12\{T_{-1}T_1,T_0\}$ each contain a hop far from the virtual doublon, and these pieces cancel in the difference. Each further order brings one more hop to one of about $z$ neighbours and one more factor $1/U$, so the parameter to watch is of the order of $zt/U$, the bandwidth over $U$. This counting does not prove convergence for $L\to\infty$, and the numerical tests concern small clusters at large $U$ only.

The result requires a bandwidth well below $U$. In the dimer the expansion of $\sqrt{1+x}$ diverges for $U<4t$, that is, as soon as $U$ is less than twice the bandwidth $2t$. For $U<0$ doublons lower the energy, and at large $|U|$ the $D=0$ block describes the highest levels instead of the lowest. For $N>L$ the map $W$ must be applied first, which turns the problem into one with $2L-N<L$ electrons and hoppings $-t^*$. The result belongs to the one-band model with purely on-site repulsion. Unequal site energies or a repulsion between neighbours make the energy of the virtual state differ from $U$, and further orbitals on a site allow intermediate states that are not singlets, so that $T_1P$ is no longer proportional to $d^\dagger_jb_{jk}$ and the sign of the exchange has to be worked out again.

## Numbers as computed

```
Error exponents in U (4 sites, random |t| in 0.5..1, U = 400 -> 800)
  e^S H e^-S remainder, S1 only: -1.000
  e^S H e^-S remainder, S1+S2: -2.000
  real t, N=2, spectrum, full H_eff: -2.011
  real t, N=2, matrix, full H_eff: -2.000
  real t, N=3, spectrum, full H_eff: -2.005
  real t, N=3, matrix, full H_eff: -2.000
  real t, N=3, no three-site term: -0.995
  real t, N=3, no density term: -1.000
  real t, N=3, matrix, H3 added: -2.999
  real t, N=3, D_eff + H2/U: -3.000
  real t, N=4, spectrum, full H_eff: -3.000
  real t, N=4, matrix, full H_eff: -3.000
  complex t, N=2, spectrum, full H_eff: -2.001
  complex t, N=2, matrix, full H_eff: -2.001
  complex t, N=3, spectrum, full H_eff: -2.005
  complex t, N=3, matrix, full H_eff: -2.000
  complex t, N=4, spectrum, full H_eff: -3.000
  complex t, N=4, matrix, full H_eff: -2.000
  flux triangle, N=3, spectrum, full H_eff: -2.003
  flux triangle splitting at U/t = 400: 20.783 t^3/U^2, 12 sqrt3 = 20.785
t = 10.0 mEh, U = 200.0 mEh, t/U = 0.050
J = 4t^2/U = 2.0000 mEh = 54.42 meV = 631.6 K
t^3/U^2 = 0.02500 mEh, t^4/U^3 = 0.00125 mEh
Dimer, two electrons
  singlet exact = -1.98039 mEh, effective = -2.00000 mEh
  triplet exact = 0.00000 mEh
  exact + J = 0.01961 mEh, 16t^4/U^3 = 0.02000 mEh
  <D> exact = 0.00971, 4t^2/U^2 = 0.01000
Three-site open chain, two electrons
  sqrt(2t^2+9J^2/16) = 14.2215 mEh, sqrt(2t^2+J^2/4) = 14.1774 mEh
  lower even singlet: exact -15.6019, H_eff -15.7215 mEh
    no three-site -15.1774, H_eff+H3 -15.6160 mEh
  odd singlet: exact -0.9950, H_eff -1.0000 mEh
    no three-site -2.0000, H_eff+H3 -1.0000 mEh
  upper even singlet: exact 12.6314, H_eff 12.7215 mEh
    no three-site 13.1774, H_eff+H3 12.6160 mEh
  lowest triplet = -14.1421 mEh
  singlet-triplet gap exact = 1.4597 mEh = 39.72 meV
  gap H_eff = 1.5793 mEh, 3J/4 = 1.5000 mEh
  gap no three-site = 1.0353 mEh, J/2 = 1.0000 mEh
  gap H_eff+H3 = 1.4739 mEh
  ground error: H_eff -0.1196, no three-site 0.4244 mEh
  exact <12|H|12> = -1.9828 mEh, -J = -2.0000 mEh
  exact <12|H|23> = -0.9877 mEh, -J/2 = -1.0000 mEh
  exact <12|H|13> = -9.9266 mEh, -t+3t^3/U^2 = -9.9250 mEh
  <D> exact = 0.00704, -<H2>/U = 0.00829
```
